# $D$, $E$ and the rank-2 Stevens parameters under a permutation of axes

## 1. Premises and conventions

I consider one multiplet of true or effective spin $S\ge 1$ in zero magnetic field. The spin components are dimensionless, refer to a right-handed orthonormal frame, and obey $[S_x,S_y]=iS_z$ and its cyclic versions. I write $X=S(S+1)$, so that $S_x^2+S_y^2+S_z^2=X$. All energies are divided by Planck's constant and are therefore frequencies.

I take the Hamiltonian to be the quadratic form

$$H=\sum_{j,k}T_{jk}S_jS_k, \tag{1}$$

with $\mathbf T$ real and symmetric. A multiple of the unit matrix in $\mathbf T$ shifts all levels equally, so I fix the zero of energy by $\operatorname{tr}\mathbf T=0$. I assume $\mathbf T\neq0$. Under a rotation of the frame the $S_j$ transform as a vector and $\mathbf T$ as a rank-2 tensor, which leaves the operator $H$ unchanged.

With $\{A,B\}=AB+BA$, my normalisation of the rank-2 Stevens operators is

$$O_2^0=3S_z^2-X,\qquad O_2^2=S_x^2-S_y^2,\qquad O_2^{-2}=\{S_x,S_y\},$$

$$O_2^1=\tfrac12\{S_x,S_z\},\qquad O_2^{-1}=\tfrac12\{S_y,S_z\}.$$

The Stevens parameters are the coefficients in $H=\sum_qB_2^qO_2^q$. In a frame where $\mathbf T$ is diagonal, I define $D$ and $E$ by

$$H=D\left(S_z^2-\tfrac13X\right)+E\left(S_x^2-S_y^2\right). \tag{2}$$

## 2. From the tensor to the parameters

I split the diagonal part of (1) into pieces even and odd under the exchange of $x$ and $y$:

$$\sum_jT_{jj}S_j^2=T_{zz}S_z^2+\frac{T_{xx}+T_{yy}}2\left(S_x^2+S_y^2\right)+\frac{T_{xx}-T_{yy}}2\left(S_x^2-S_y^2\right).$$

Since $T_{xx}+T_{yy}=-T_{zz}$ and $S_x^2+S_y^2=X-S_z^2$, the first two terms add up to $\tfrac12T_{zz}(3S_z^2-X)$. Each off-diagonal pair contributes $T_{jk}\{S_j,S_k\}$. Hence

$$B_2^0=\tfrac12T_{zz},\quad B_2^2=\tfrac12(T_{xx}-T_{yy}),\quad B_2^{-2}=T_{xy},\quad B_2^1=2T_{xz},\quad B_2^{-1}=2T_{yz}.$$

By the spectral theorem a real symmetric matrix has orthonormal principal axes, and reversing one of them if necessary makes the frame right-handed. In such a frame the last three parameters vanish. I call the principal values $T_x,T_y,T_z$.

In the basis $|M\rangle$ of eigenstates of $S_z$, the operator $O_2^0$ is diagonal, with the element $S(2S-1)\ne0$ at $M=S$. The operator $O_2^2=\tfrac12(S_+^2+S_-^2)$, where $S_\pm=S_x\pm iS_y$, connects states that differ by 2 in $M$, and such states exist for $S\ge1$. The two operators are thus linearly independent, and I may compare coefficients with (2):

$$\boxed{D=3B_2^0=\tfrac32T_z,\qquad E=B_2^2=\tfrac12(T_x-T_y).} \tag{3}$$

With the vanishing trace, the inverse relations are

$$T_x=-\tfrac13D+E,\qquad T_y=-\tfrac13D-E,\qquad T_z=\tfrac23D. \tag{4}$$

## 3. The cyclic relabelling

I now give the old $x$ axis the name $z'$. The cyclic choice of new axes is $(x',y',z')=(y,z,x)$, which is again right-handed. The principal values in the new order are $(T_y,T_z,T_x)$, so (3) gives $D'=\tfrac32T_x$ and $E'=\tfrac12(T_y-T_z)$. Inserting (4), I obtain

$$\boxed{D'=\frac{3E-D}2,\qquad E'=-\frac{D+E}2.} \tag{5}$$

By (3), the same map for the Stevens parameters is

$$B_2^{0\,\prime}=\frac{B_2^2-B_2^0}2,\qquad B_2^{2\,\prime}=-\frac{3B_2^0+B_2^2}2. \tag{6}$$

I check this on the operators. From $S_x^2=\tfrac12(X-S_z^2+O_2^2)$ and $S_y^2=\tfrac12(X-S_z^2-O_2^2)$ I find

$$O_2^{0\,\prime}=3S_x^2-X=\tfrac12\left(3O_2^2-O_2^0\right),\qquad O_2^{2\,\prime}=S_y^2-S_z^2=-\tfrac12\left(O_2^0+O_2^2\right).$$

In $B_2^{0\,\prime}O_2^{0\,\prime}+B_2^{2\,\prime}O_2^{2\,\prime}$ the coefficient of $O_2^0$ is then $\tfrac14(B_2^0-B_2^2+3B_2^0+B_2^2)=B_2^0$. That of $O_2^2$ is $\tfrac14(3B_2^2-3B_2^0+3B_2^0+B_2^2)=B_2^2$. Both sets of parameters describe the same operator.

The relabelling is a rotation by $2\pi/3$ about the body diagonal of the frame. It is represented by

$$U=\exp\left[-\frac{2\pi i}{3}\,\frac{S_x+S_y+S_z}{\sqrt3}\right],$$

for which $US_xU^\dagger=S_y$, $US_yU^\dagger=S_z$ and $US_zU^\dagger=S_x$. If $H(D,E)$ denotes (2) built from one fixed set of spin matrices, then $H(D,E)=U\,H(D',E')\,U^\dagger$. The two parameter pairs therefore give the same spectrum for every $S$.

## 4. All six labellings and their invariants

In any principal frame the diagonal of $\mathbf T$ lists its three eigenvalues in some order, so the six permutations exhaust the possible pairs $(D,E)$. An odd permutation needs one axis reversed to keep the frame right-handed, and this reversal leaves every $S_j^2$ unchanged. By (3), the exchange of $x$ and $y$ keeps $D$ and reverses $E$. Applying (5) once or twice, with or without this exchange afterwards, generates the remaining cases.

To see their geometry I introduce polar coordinates,

$$D=\rho\cos\varphi,\qquad \sqrt3\,E=\rho\sin\varphi,\qquad \rho>0.$$

The addition theorems turn (5) into $D'=\rho\cos(\varphi-2\pi/3)$ and $\sqrt3E'=\rho\sin(\varphi-2\pi/3)$. The cyclic relabelling is thus a rotation in the plane of $D$ and $\sqrt3E$, and the exchange is the reflection $\varphi\to-\varphi$.

| New axes | New $D$ | New $E$ | New angle |
|---|---|---|---|
| $(x,y,z)$ | $D$ | $E$ | $\varphi$ |
| $(y,z,x)$ | $(3E-D)/2$ | $-(D+E)/2$ | $\varphi-2\pi/3$ |
| $(z,x,y)$ | $-(D+3E)/2$ | $(D-E)/2$ | $\varphi+2\pi/3$ |
| $(y,x,-z)$ | $D$ | $-E$ | $-\varphi$ |
| $(z,-y,x)$ | $(3E-D)/2$ | $(D+E)/2$ | $-\varphi+2\pi/3$ |
| $(-x,z,y)$ | $-(D+3E)/2$ | $(E-D)/2$ | $-\varphi-2\pi/3$ |

The trace of $\mathbf T^2$ and the determinant of $\mathbf T$ do not depend on the frame. From (4) and $\cos3\varphi=\cos^3\varphi-3\cos\varphi\sin^2\varphi$,

$$\operatorname{tr}\mathbf T^2=\tfrac23\left(D^2+3E^2\right)=\tfrac23\rho^2,\qquad \det\mathbf T=\tfrac2{27}D\left(D^2-9E^2\right)=\tfrac2{27}\rho^3\cos3\varphi.$$

I therefore have two invariants,

$$\rho=\sqrt{D^2+3E^2},\qquad u=\cos3\varphi=\frac{D\left(D^2-9E^2\right)}{\rho^3}=\frac{27\det\mathbf T}{2\rho^3}. \tag{7}$$

## 5. The standard form

I call a labelling standard if $\eta=E/D$ satisfies $0\le\eta\le\tfrac13$. By (3) this is the condition $0\le B_2^2/B_2^0\le1$. Since $\eta=\tan\varphi/\sqrt3$, the standard angles form two arcs:

- On $0\le\varphi\le\pi/6$, $D$ is positive and $u$ falls monotonically from $1$ to $0$.
- On $\pi\le\varphi\le7\pi/6$, $D$ is negative and $u$ rises monotonically from $-1$ to $0$.

Together the arcs cover every value of $u$ in $[-1,1]$. For a given tensor there is consequently a standard angle $\varphi_s$ with $\cos3\varphi_s=\cos3\varphi$. The solutions of this equation are $\varphi_s=\pm\varphi+2\pi k/3$ with integer $k$, and modulo $2\pi$ these are the entries of the table. **Every nonzero real symmetric traceless tensor therefore has a labelling with $0\le E/D\le\tfrac13$.**

Each nonzero value of $u$ occurs once on the two arcs. For $\det\mathbf T\ne0$ the standard pair is thus unique:

$$D_s=\operatorname{sgn}(u)\,\rho\cos\psi,\qquad E_s=\operatorname{sgn}(u)\,\frac{\rho\sin\psi}{\sqrt3},\qquad \psi=\tfrac13\arccos|u|. \tag{8}$$

In particular, $D_s$ has the sign of $\det\mathbf T$.

To identify the standard axes I write (4) as $T_x=-D(\tfrac13-\eta)$, $T_y=-D(\tfrac13+\eta)$ and $T_z=\tfrac23D$. The inequality $|T_x|\le|T_y|$ is equivalent to $\eta\ge0$. Given that, $|T_y|\le|T_z|$ is equivalent to $\eta\le\tfrac13$. The standard labelling is therefore the ordering

$$|T_x|\le|T_y|\le|T_z|.$$

## 6. The boundary $E/D=1/3$

The value $u=0$ occurs on both arcs, at $\varphi=\pi/6$ and at $\varphi=7\pi/6$, and both angles have $\eta=\tfrac13$. The last row of the table connects them. In terms of $\eta$ it reads

$$D\to-\tfrac12(1+3\eta)D,\qquad \eta\to\frac{1-\eta}{1+3\eta}, \tag{9}$$

and at $\eta=\tfrac13$ it sends $(D,D/3)$ to $(-D,-D/3)$. Both pairs are standard and describe the same tensor, so **the sign of $D$ is undefined at $E/D=\tfrac13$**. The principal values there are $0$ and $\pm\tfrac23D$, and either of the two axes of largest magnitude can be named $z$.

At this point the Hamiltonian reduces to $H=\tfrac23D(S_z^2-S_y^2)$. A quarter turn about $x$ exchanges $S_y^2$ and $S_z^2$ and turns $H$ into $-H$, so the spectrum is symmetric about zero for every $S$.

If a continuously varying tensor passes through $\det\mathbf T=0$ with a change of sign, (8) makes $D_s$ jump between $+\sqrt3\rho/2$ and $-\sqrt3\rho/2$. The operator (1) varies continuously, so the jump belongs to the naming of the axes.

## 7. Illustration: a model NV triplet in strained diamond

For $S=1$ I use the Cartesian basis, in which $(S_j)_{ab}=-i\epsilon_{jab}$. Contracting two Levi-Civita symbols gives $(S_jS_k)_{ab}=\delta_{jk}\delta_{ab}-\delta_{jb}\delta_{ka}$, so (1) becomes $H_{ab}=-T_{ab}$. By (4), the three levels are $-\tfrac23D$ and $\tfrac13D\mp E$.

I model a nitrogen-vacancy (NV) centre with its axis along $\mathbf m=(1,1,1)/\sqrt3$ in the cubic frame by

$$\mathbf T=D_0\left(\mathbf m\mathbf m^{\mathsf T}-\tfrac13\mathbf 1\right)+g\left(\boldsymbol\varepsilon-\tfrac13\mathbf 1\operatorname{tr}\boldsymbol\varepsilon\right),$$

where $\boldsymbol\varepsilon$ is the bulk strain. The form of the coupling is assumed, as are the unstrained splitting $D_0$ = 3 GHz and the single coupling constant $g$ = −10 GHz. The frequencies below are those of this model.

I apply a uniaxial compression $p$ = 10 GPa along $\mathbf n=(0,0,1)$. With tension counted positive, the stress is $\boldsymbol\sigma=-p\,\mathbf n\mathbf n^{\mathsf T}$. I assume linear elasticity, with the compiled values for diamond $C_{11}$ = 1079 GPa and $C_{12}$ = 124 GPa (Ioffe Institute, 300 K).

In the cubic frame the shear stresses vanish, and with them the shear strains. Hooke's law for the diagonal components is $\sigma_{jj}=(C_{11}-C_{12})\varepsilon_{jj}+C_{12}\operatorname{tr}\boldsymbol\varepsilon$, without a sum over $j$. Its traceless part gives

$$\boldsymbol\varepsilon-\tfrac13\mathbf 1\operatorname{tr}\boldsymbol\varepsilon=s\left(\mathbf n\mathbf n^{\mathsf T}-\tfrac13\mathbf 1\right),\qquad s=-\frac p{C_{11}-C_{12}}.$$

Here $s$ = −1.05 %, and $K=gs$ = 104.7 MHz. The tensor is now

$$\mathbf T=\mathbf A-\tfrac13(D_0+K)\mathbf 1,\qquad \mathbf A=D_0\,\mathbf m\mathbf m^{\mathsf T}+K\,\mathbf n\mathbf n^{\mathsf T}.$$

The matrix $\mathbf A$ annihilates the direction $[1\bar10]$, which is perpendicular to $\mathbf m$ and $\mathbf n$. In the plane of these two vectors it has trace $D_0+K$ and determinant $D_0K[1-(\mathbf m\cdot\mathbf n)^2]=\tfrac23D_0K$. Its eigenvalues in that plane are therefore

$$\tfrac12(D_0+K\pm\Delta),\qquad \Delta=\sqrt{D_0^2-\tfrac23D_0K+K^2}.$$

As a first labelling I put $z$ along $[1\bar10]$, $x$ along the in-plane axis with the larger eigenvalue, and $y$ along the other. Equation (3) gives $D=-\tfrac12(D_0+K)$ and $E=\tfrac12\Delta$. The six labellings are then:

| New axes | $D$ (GHz) | $B_2^0$ (GHz) | $E=B_2^2$ (GHz) | $E/D$ |
|---|---|---|---|---|
| $(x,y,z)$ | -1.5524 | -0.5175 | 1.4834 | -0.9556 |
| $(y,z,x)$ | 3.0012 | 1.0004 | 0.0345 | 0.0115 |
| $(z,x,y)$ | -1.4489 | -0.4830 | -1.5179 | 1.0476 |
| $(y,x,-z)$ | -1.5524 | -0.5175 | -1.4834 | 0.9556 |
| $(z,-y,x)$ | 3.0012 | 1.0004 | -0.0345 | -0.0115 |
| $(-x,z,y)$ | -1.4489 | -0.4830 | 1.5179 | -1.0476 |

The second row is the standard one, so the cyclic map (5) takes my first labelling to

$$D_s=\tfrac14(D_0+K+3\Delta),\qquad E_s=\tfrac14(D_0+K-\Delta).$$

All six rows share the invariants $\rho$ = 3.0018 GHz and $u$ = 0.99822, and they share the levels -2.0008, 0.9659 and 1.0349 GHz. Since $u>0$, the standard $D$ is positive, although four of the six labellings have a negative $D$. Equation (8) returns $D_s$ = 3.0012 GHz and $E_s$ = 34.5 MHz, in agreement with the second row. The two upper levels of the model triplet lie $D_s-E_s$ = 2.9667 GHz and $D_s+E_s$ = 3.0357 GHz above the lowest.